# Mass derivative of phonon frequencies and the product rule

## 1. Premises and conventions

A crystal has $n$ atoms per primitive cell. Its cells are labelled by lattice vectors $\mathbf R_l$, and the atoms within a cell by $k=1,\dots,n$, with masses $M_k$. The Cartesian displacement of atom $k$ in cell $l$ from equilibrium is $u_\alpha(lk)$. Four premises are used.

1. The potential energy is harmonic,
$$V=V_0+\frac12\sum_{lk\alpha}\sum_{l'k'\beta}\Phi_{\alpha\beta}(lk;l'k')\,u_\alpha(lk)\,u_\beta(l'k').$$
2. The force constants $\Phi$ are real, symmetric under exchange of the pairs $(lk\alpha)$ and $(l'k'\beta)$, and dependent on the cells through $\mathbf R_{l'}-\mathbf R_l$ alone.
3. The force constants and the lattice vectors stay fixed when the masses change. This agrees with the Born–Oppenheimer approximation, in which the potential energy is computed at fixed nuclear positions and contains no nuclear mass. Its minimum and its second derivatives there are then free of the masses too.
4. At each wavevector $\mathbf q$ considered, the matrix $C(\mathbf q)$ defined below is positive definite. This excludes $\mathbf q=0$ and the other reciprocal lattice vectors; the limit $\mathbf q\to0$ is treated separately in Section 6.

Newton's equation for the displacements is
$$M_k\,\ddot u_\alpha(lk)=-\sum_{l'k'\beta}\Phi_{\alpha\beta}(lk;l'k')\,u_\beta(l'k').$$
Insert the plane wave
$$u_\alpha(lk)=M_k^{-1/2}\,e_\alpha(k)\,e^{i(\mathbf q\cdot\mathbf R_l-\omega t)},$$
whose phase is referred to the cell and not to the atomic position. After division by the common exponential and by $-M_k^{1/2}$, the equation becomes
$$\omega^2e_\alpha(k)=\sum_{k'\beta}D_{\alpha\beta}(kk')\,e_\beta(k'),\qquad D_{\alpha\beta}(kk')=\frac{C_{\alpha\beta}(kk')}{\sqrt{M_kM_{k'}}},$$
$$C_{\alpha\beta}(kk')=\sum_{l'}\Phi_{\alpha\beta}(0k;l'k')\,e^{i\mathbf q\cdot\mathbf R_{l'}}.$$
The lattice sum is taken to converge; in an ionic crystal its Coulomb part is evaluated at $\mathbf q\neq0$ by Ewald's method.

The matrix $C$ is Hermitian. Exchange symmetry followed by a lattice translation gives
$$C_{\beta\alpha}(k'k)^*=\sum_l\Phi_{\alpha\beta}(lk;0k')\,e^{-i\mathbf q\cdot\mathbf R_l}=\sum_l\Phi_{\alpha\beta}(0k;-l\,k')\,e^{-i\mathbf q\cdot\mathbf R_l},$$
where $-l$ denotes the cell at $-\mathbf R_l$. Renaming $-l$ as $l'$ turns the last sum into $C_{\alpha\beta}(kk')$.

Let $M$ be the diagonal $3n\times3n$ matrix in which each $M_k$ occurs three times. Then
$$D=M^{-1/2}\,C\,M^{-1/2},\qquad D\,e_j=\omega_j^2\,e_j,\qquad e_i^\dagger e_j=\delta_{ij},\qquad j=1,\dots,3n.\tag{1}$$
For any nonzero vector $x$ one has $x^\dagger Dx=(M^{-1/2}x)^\dagger C(M^{-1/2}x)>0$, so every $\omega_j^2$ is positive. The masses enter through the two outer factors of $D$, and $C$ is free of them.

Let $P_k$ be the diagonal projector that keeps the three components of atom $k$ and sets the others to zero. The weight of atom $k$ in branch $j$ is
$$w_{kj}=e_j^\dagger P_ke_j=\sum_\alpha|e_\alpha(k,\mathbf qj)|^2,\qquad 0\le w_{kj}\le1.\tag{2}$$

This weight is a fraction of kinetic energy. For the real part of the plane wave, the time-averaged kinetic energy of atom $k$ in one cell is
$$\tfrac14M_k\omega_j^2\sum_\alpha\left|M_k^{-1/2}e_\alpha(k)\right|^2=\tfrac14\omega_j^2w_{kj}.$$
The sum over the atoms of the cell is $\tfrac14\omega_j^2$, and the ratio of the two is $w_{kj}$.

## 2. Derivative with respect to one mass

Vary the mass of one sublattice $k$ in all cells, keep the other masses fixed, and set $s=\ln M_k$. The entries of $M^{-1/2}$ that belong to atom $k$ are $e^{-s/2}$, and the others are constant. Therefore
$$\frac{dM^{-1/2}}{ds}=-\frac12P_kM^{-1/2}=-\frac12M^{-1/2}P_k,$$
the two forms being equal because diagonal matrices commute. The product rule of differentiation, applied to $D$ with $C$ fixed, gives
$$\frac{dD}{ds}=-\frac12\left(P_kD+DP_k\right).\tag{3}$$

The matrix $D$ is Hermitian and real-analytic in the single real parameter $s$. By Rellich's theorem its eigenvalues and orthonormal eigenvectors can be chosen real-analytic in $s$, also where eigenvalues cross. With this choice, differentiate $De_j=\omega_j^2e_j$ and multiply from the left by $e_j^\dagger$:
$$e_j^\dagger\frac{dD}{ds}e_j+e_j^\dagger D\frac{de_j}{ds}=\frac{d\omega_j^2}{ds}+\omega_j^2\,e_j^\dagger\frac{de_j}{ds}.$$
Since $e_j^\dagger D=\omega_j^2e_j^\dagger$, the terms with $de_j/ds$ cancel. Equation (3) then yields
$$\frac{d\omega_j^2}{ds}=-\frac12\left(e_j^\dagger P_kDe_j+e_j^\dagger DP_ke_j\right)=-\omega_j^2\,e_j^\dagger P_ke_j.$$
Division by $\omega_j^2>0$ gives the mass derivative,
$$\boxed{\;\frac{d\ln\omega_j^2(\mathbf q)}{d\ln M_k}=-w_{kj}=-\sum_\alpha|e_\alpha(k,\mathbf qj)|^2\;}\tag{4}$$
The derivative of $\ln\omega_j$ itself is $-w_{kj}/2$.

**Degenerate branches.** Suppose that $\omega_i^2=\omega_j^2$ at some value of $s$, with $i\ne j$. Multiplying the differentiated eigenvalue equation by $e_i^\dagger$ makes the terms with $de_j/ds$ cancel again and leaves $e_i^\dagger(dD/ds)e_j=0$. By equation (3) this means $\omega_j^2\,e_i^\dagger P_ke_j=0$. The vectors to be used in equation (4) are therefore those that diagonalise $P_k$ within the degenerate subspace. The sum of the weights over the subspace is a trace and is the same for every orthonormal basis of it.

## 3. The two sum rules

The projectors of all atoms add up to the unit matrix, $\sum_kP_k=1$. For a nondegenerate branch it follows from equation (4) that
$$\sum_k\frac{\partial\ln\omega_j^2}{\partial\ln M_k}=-e_j^\dagger e_j=-1.\tag{5}$$
This expresses a scaling law: if every mass is multiplied by $t$, then $D$ is divided by $t$, and so is each $\omega_j^2$.

For a fixed atom, the sum over all branches is a trace taken in the complete orthonormal basis $e_j$:
$$\sum_{j=1}^{3n}\frac{\partial\ln\omega_j^2}{\partial\ln M_k}=-\sum_je_j^\dagger P_ke_j=-\operatorname{tr}P_k=-3.\tag{6}$$
The value 3 counts the Cartesian components of one atom. Equation (6) holds with degeneracies as well, because the trace does not depend on the basis.

## 4. The product rule

The product of the eigenvalues of $D$ is its determinant. Determinants multiply, and $\det M=\prod_kM_k^3$, so equation (1) gives
$$\boxed{\;\prod_{j=1}^{3n}\omega_j^2(\mathbf q)=\det D=\frac{\det C(\mathbf q)}{\prod_{k=1}^nM_k^{3}}\;}\tag{7}$$
The numerator is free of the masses. The logarithmic derivative of equation (7) with respect to $M_k$ is $-3$, in agreement with equation (6).

Let primes denote a second set of masses with the same force constants. Since $\det C(\mathbf q)>0$, it can be divided out, and the square root of the ratio is
$$\prod_{j=1}^{3n}\frac{\omega_j'(\mathbf q)}{\omega_j(\mathbf q)}=\prod_{k=1}^n\left(\frac{M_k}{M_k'}\right)^{3/2}.\tag{8}$$
The right side does not depend on $\mathbf q$. Individual branches may shift differently at different wavevectors, but the product of their ratios is the same.

## 5. Finite change of one mass

Number the branches by ascending frequency. On a bounded interval of $s$, two analytic eigenvalues either coincide throughout or cross at finitely many points. An ordered eigenvalue is thus continuous and follows analytic branches between finitely many points, so equation (4) can be integrated along it:
$$\ln\frac{\omega_j'^2}{\omega_j^2}=-\int_{M_k}^{M_k'}w_{kj}(m)\,\frac{dm}{m},\tag{9}$$
where $w_{kj}(m)$ is the weight when atom $k$ has mass $m$. Because $0\le w_{kj}\le1$, an increase of the mass, $M_k'>M_k$, leads to the bounds
$$\sqrt{\frac{M_k}{M_k'}}\le\frac{\omega_j'(\mathbf q)}{\omega_j(\mathbf q)}\le1\tag{10}$$
for every branch.

## 6. The long-wave limit

At $\mathbf q=0$ three frequencies vanish, both sides of equation (7) are zero, and the ratio in equation (8) is undefined. The limit of the ratio exists under the following premise. Let $\mathbf q\to0$ along a fixed direction, and let $C(\mathbf q)$ tend to a positive semidefinite matrix $C_0$ whose null vectors are the rigid translations, in which all atoms have the same displacement $\mathbf a$. In a polar crystal $C_0$ may depend on the direction through the macroscopic electric field. It is taken to be free of the masses, like $C$.

**Acoustic branches.** Set $D_0=M^{-1/2}C_0M^{-1/2}$. Its null vectors have the form $e(k)=\sqrt{M_k}\,\mathbf a$. Eigenvalues are continuous, so the three lowest $\omega_j^2$ tend to zero and the others tend to positive values. For one of the three lowest,
$$D_0e_j=(D_0-D)e_j+\omega_j^2e_j\to0.$$
The part of $e_j$ orthogonal to the null space of $D_0$ must therefore vanish in the limit, since $D_0$ multiplies the norm of that part by at least its smallest positive eigenvalue. What remains is $\sqrt{M_k}\,\mathbf a$, and normalisation gives
$$w_{kj}\to\frac{M_k}{M_{\rm tot}},\qquad M_{\rm tot}=\sum_kM_k.\tag{11}$$
The weights in equation (9) lie between 0 and 1, so dominated convergence allows the limit to be taken under the integral. With $m+M_{\rm tot}-M_k$ as the total mass at the intermediate value $m$,
$$\frac{\omega_j'^2}{\omega_j^2}\to\exp\left(-\int_{M_k}^{M_k'}\frac{dm}{m+M_{\rm tot}-M_k}\right)=\frac{M_{\rm tot}}{M_{\rm tot}'}.\tag{12}$$
Changing several masses one after another leads to the same final form.

**Optical branches.** Dividing the square of equation (8) by the three acoustic factors of equation (12) leaves the product over the $3n-3$ optical branches,
$$\prod_{\rm opt}\frac{\omega_j'^2}{\omega_j^2}\to\left(\frac{M_{\rm tot}'}{M_{\rm tot}}\right)^3\prod_k\left(\frac{M_k}{M_k'}\right)^3.\tag{13}$$

For two atoms per cell the individual optical ratios follow as well. Take an orthonormal basis $v_1,v_2,v_3$ of the null space of $D_0$. The sum of $|v_a^\dagger e_j|^2$ over $a$ and over all branches is 3. The three acoustic branches contribute 3 in the limit, so the optical contribution tends to zero. An optical eigenvector is therefore orthogonal to the null space in the limit:
$$\sqrt{M_1}\,e(1)+\sqrt{M_2}\,e(2)\to0.$$
Hence $M_1w_{1j}-M_2w_{2j}\to0$, and with $w_{1j}+w_{2j}=1$,
$$w_{2j}\to\frac{M_1}{M_1+M_2}.\tag{14}$$
Insert this into equation (9) for a change of $M_2$ at fixed $M_1$, again by dominated convergence. Since
$$\frac{M_1}{m(M_1+m)}=\frac1m-\frac1{M_1+m},$$
the integration gives
$$\frac{\omega_j'^2}{\omega_j^2}\to\frac{M_2\,(M_1+M_2')}{M_2'\,(M_1+M_2)}=\frac{\mu}{\mu'},\qquad\mu=\frac{M_1M_2}{M_1+M_2}.\tag{15}$$
All three optical branches scale with the reduced mass $\mu$, and all three acoustic branches with the total mass. The product of the three factors (15) and the three factors (12) is $(M_2/M_2')^3$, as the product rule requires.

## 7. Numerical illustration: LiH and LiD

LiH has the rock salt structure with two atoms per primitive cell, hence six branches. Let $\mathbf q\to0$ along $[100]$, where the fourfold axis makes the two transverse branches of each kind degenerate. The given masses are 6.94 amu for Li, 1.008 amu for H and 2.014 amu for D. LiD is described by the force constants and lattice vectors of LiH, in accordance with premise 3.

The compiled wavenumbers $\omega/(2\pi c)$ of LiH are 1120.11 cm$^{-1}$ for the longitudinal optical (LO) and 592.41 cm$^{-1}$ for the transverse optical (TO) branch (arXiv:2311.05107). They are used here as the harmonic long-wave limits.

Equation (12) gives the frequency ratio of the longitudinal and transverse acoustic branches (LA and TA),
$$r_{\rm ac}=\sqrt{\frac{M_{\rm Li}+M_{\rm H}}{M_{\rm Li}+M_{\rm D}}},$$
with the value 0.9422. Equation (15) gives that of the optical branches,
$$r_{\rm opt}=\sqrt{\frac{M_{\rm H}(M_{\rm Li}+M_{\rm D})}{M_{\rm D}(M_{\rm Li}+M_{\rm H})}},$$
with the value 0.7509. The weights of the hydrogen isotope follow from equations (11) and (14).

| Branch | Number | Weight of H in LiH | Weight of D in LiD | LiH (cm$^{-1}$) | LiD (cm$^{-1}$) | Ratio LiD/LiH |
|---|---|---|---|---|---|---|
| LA | 1 | 0.127 | 0.225 | tends to 0 | tends to 0 | 0.942 |
| TA | 2 | 0.127 | 0.225 | tends to 0 | tends to 0 | 0.942 |
| TO | 2 | 0.873 | 0.775 | 592.41 | 445 | 0.751 |
| LO | 1 | 0.873 | 0.775 | 1120.11 | 841 | 0.751 |

The hydrogen isotope carries most of the kinetic energy in the optical branches and a minor part in the acoustic ones, so the optical frequencies fall by the larger factor. Both ratios lie between the bounds of equation (10), which are 0.707 and 1.

The three optical ratios multiply to 0.4234 and the three acoustic ratios to 0.8363. The product over all six branches is
$$\prod_{j=1}^{6}\frac{\omega_j({\rm LiD})}{\omega_j({\rm LiH})}\to r_{\rm ac}^3\,r_{\rm opt}^3=\left(\frac{M_{\rm H}}{M_{\rm D}}\right)^{3/2},$$
with the value 0.3541. The lithium mass affects how the shift is shared between acoustic and optical branches, and it cancels from their product.